# Gradient-elastic constants at cubic sites and strain-split satellites in GaAs

## Two numbers to explain

Stretch a GaAs layer by 0.10 % in both directions of its (001) plane, leave its surface free, and place the magnetic field along the normal. With the inputs given below, the magnetic resonance of $^{75}$As becomes three lines spaced by 142 kHz. Turn the field to [111], and the two outer lines fall on top of each other, 0.24 kHz from the central one, which is less than the natural line width. A layer stretched equally in its (111) plane does the reverse: the spacing is 365 kHz with the field along [111], and the outer lines merge with the field along [001].

Each layer probes one constant of the crystal, and there are two such constants. This holds for the site symmetry of GaAs, but not for every site called cubic.

SI units are natural here. The field gradient is $V_{ij}=\partial^2\phi/\partial x_i\partial x_j$ at the nucleus, with $\phi$ the electrostatic potential. Its traceless part is meant throughout, since the isotropic part gives an energy independent of the nuclear orientation. The strain $\varepsilon_{ij}$ is the symmetric tensor strain, so the engineering shear is $2\varepsilon_{xy}$.

## Simple case: one stretch along a cube axis

Let the site have twofold axes along $x,y,z$, a threefold axis along [111], and a mirror exchanging $x$ and $y$. This is the group $T_d$, which both sites of GaAs possess.

Without strain the gradient vanishes. The twofold axis along $z$ reverses $x$ and $y$, hence $V_{xz}$ and $V_{yz}$, which must therefore be zero; another twofold axis removes $V_{xy}$. The threefold axis makes the diagonal elements equal, and their zero sum makes them vanish.

Now apply a small strain $\varepsilon_{zz}$ alone. The twofold axes and the mirror survive, so $V$ is diagonal with $V_{xx}=V_{yy}$. Call the linear coefficient $S_{11}$:

$$V_{zz}=S_{11}\varepsilon_{zz},\qquad V_{xx}=V_{yy}=-\tfrac12S_{11}\varepsilon_{zz}.$$

Stretches along $x$ and $y$ follow by the threefold rotation. Adding the three linear responses gives

$$V_{xx}=S_{11}\left[\varepsilon_{xx}-\tfrac12(\varepsilon_{yy}+\varepsilon_{zz})\right]\quad\text{and cyclic}.$$

As a limit, equal stretches along all three axes give zero, as they must, because the site stays cubic.

## General strain

A general small deformation also contains a rigid rotation. It turns the gradient tensor along with the crystal, but the unstrained gradient is zero, so nothing appears at first order. Hence

$$V_{ij}=\sum_{kl}S_{ijkl}\varepsilon_{kl}.$$

Atoms may shift inside the strained cell. If these shifts are linear in strain, their effect is included in $S$. The macroscopic electric field is assumed to be zero. This is more than the absence of an applied field: in a $T_d$ crystal a shear permits a vector, so it can produce a piezoelectric polarization, and in an unscreened layer the resulting field would add a gradient of its own ($V_{xy}\propto E_z$ and cyclic). The constants $S$ and the elastic constants below refer to the screened case.

For every operation $R$ of the site group, straining the rotated crystal must give the rotated gradient:

$$V(R\varepsilon R^T)=R\,V(\varepsilon)\,R^T.$$

**Twofold axes.** A diagonal strain is unchanged by all three, so it produces a diagonal $V$. The shear $\varepsilon_{xy}$ is unchanged by the axis along $z$, which permits $V_{xx},V_{yy},V_{zz},V_{xy}$. It changes sign under the axis along $x$; of these four elements, $V_{xy}$ alone does the same. So $\varepsilon_{xy}$ produces $V_{xy}$ and nothing else.

**Threefold axis.** The cycle $x\to y\to z\to x$ gives all shears the same coefficient and leaves

$$\begin{aligned}
V_{xx}&=S_{11}\varepsilon_{xx}+S_{12}\varepsilon_{yy}+S_{13}\varepsilon_{zz},\\
V_{yy}&=S_{11}\varepsilon_{yy}+S_{12}\varepsilon_{zz}+S_{13}\varepsilon_{xx},\\
V_{zz}&=S_{11}\varepsilon_{zz}+S_{12}\varepsilon_{xx}+S_{13}\varepsilon_{yy},\\
V_{xy}&=2S_{44}\varepsilon_{xy}\quad\text{and cyclic}.
\end{aligned}$$

The factor 2 makes $S_{44}$ the coefficient of the engineering shear.

**Zero trace.** Adding the first three lines gives $(S_{11}+S_{12}+S_{13})(\varepsilon_{xx}+\varepsilon_{yy}+\varepsilon_{zz})=0$ for every strain, so $S_{11}+S_{12}+S_{13}=0$.

**Diagonal mirror.** Exchanging $x$ and $y$ in the first line gives $V_{yy}=S_{11}\varepsilon_{yy}+S_{12}\varepsilon_{xx}+S_{13}\varepsilon_{zz}$. Comparison with the second line requires $S_{12}=S_{13}$, and the zero trace then gives $S_{12}=-S_{11}/2$. A fourfold axis has the same effect, since it also exchanges two diagonal elements.

The constants $S_{11}$ and $S_{44}$ remain. No further relation can follow from symmetry: every operation of a cubic group permutes the axes, with possible sign changes, and so never mixes diagonal with off-diagonal elements. The two parts of the law satisfy the symmetry condition separately, for any values of $S_{11}$ and $S_{44}$.

The groups $O$, $T_d$ and $O_h$ thus have two constants. The groups $T$ and $T_h$ have neither a diagonal mirror nor a fourfold axis, so $S_{12}$ and $S_{13}$ may differ and three constants remain. Averaging a general tensor numerically over each group confirms the counts: 2, 2, 2 and 3, 3.

**Isotropic limit.** A medium without preferred axes must obey $V_{ij}=k(\varepsilon_{ij}-\delta_{ij}\,\mathrm{tr}\,\varepsilon/3)$. Its diagonal part is

$$V_{xx}=\tfrac{2k}{3}\left[\varepsilon_{xx}-\tfrac12(\varepsilon_{yy}+\varepsilon_{zz})\right],$$

so $S_{11}=2k/3$. Its shear part $V_{xy}=k\varepsilon_{xy}$ gives $S_{44}=k/2$. Isotropy therefore means $4S_{44}=3S_{11}$, which a cubic site need not satisfy.

## A cluster in which the constants can be seen

Take point charges around a zinc-blende site: four neighbours of charge $+1$ and twelve more distant sites of charge $-1$, with a quarter of the cube edge as the unit of length. If all sites follow the strain uniformly, the output gives $S_{11}=0.7612$ and $S_{44}=-0.3806$, which is $-S_{11}/2$. Why should they be related?

A charge $q$ at $\mathbf r$ contributes $q\,\partial_i\partial_j(1/r)$ to the gradient. Moving it by $\delta r_k=\sum_l\varepsilon_{kl}r_l$ changes this by $q\sum_{kl}T_{ijk}r_l\varepsilon_{kl}$, where $T_{ijk}=\partial_i\partial_j\partial_k(1/r)$ is symmetric in all indices. Hence $S_{12}=\sum qT_{xxy}\,y$. The response to $\varepsilon_{xy}=\varepsilon_{yx}$ is

$$2S_{44}=\sum q\left(T_{xyx}\,y+T_{xyy}\,x\right)=2\sum qT_{xxy}\,y=2S_{12},$$

because the diagonal mirror makes the two sums equal. Thus $S_{44}=S_{12}=-S_{11}/2$. This relation comes from rigid charges that move uniformly, not from cubic symmetry.

In zinc blende the two sublattices may also shift relative to each other. A shift is a vector. Under a diagonal strain the three twofold axes survive and forbid any vector, so $S_{11}$ is untouched. Shear permits a shift. Let the four neighbours move additionally by $u_x=-2\zeta\varepsilon_{yz}$ and cyclic, in the same unit of length. For $\zeta=0.6$, $S_{11}$ stays at 0.7612 while $S_{44}$ becomes $+0.3892$. In this model the internal shift even reverses the sign of $S_{44}$. The parameter is scaled so that $\zeta=1$ keeps the four bond lengths fixed under shear. The numbers belong to this truncated, charged cluster: the lattice sum for the infinite crystal of such charges gives $S_{11}=0.784$ and $S_{44}=-0.392$ or $+0.328$, with the same relation and the same reversal. Point charges show the structure of the law, not its size in GaAs: with the GaAs cube edge of 5.65 Å, the cluster value of $S_{11}$ is about $4\times10^{20}$ V/m², some fifty times below the input used later, because the model leaves out the electrons at the nucleus's own atom. A general deformation of the cluster, rotation included, still obeys the two-constant law in both cases.

## Biaxial strain with a free surface

Let the in-plane strain be $e_0$ and the surface normal $\mathbf n$. Define $\delta=\varepsilon_{nn}-e_0$. The strain is then

$$\varepsilon_{ij}=e_0\delta_{ij}+\delta\,n_in_j,$$

provided that this form can remove the force on the surface, $\sum_j\sigma_{ij}n_j=0$. If it can, it is the solution: the elastic energy of a stable crystal has a single minimum at fixed in-plane strain. Cubic elasticity reads

$$\sigma_{xx}=c_{11}\varepsilon_{xx}+c_{12}(\varepsilon_{yy}+\varepsilon_{zz}),\qquad\sigma_{xy}=2c_{44}\varepsilon_{xy}.$$

**Normal [001].** There are no shears, and $\sigma_{zz}=c_{11}\varepsilon_{zz}+2c_{12}e_0=0$. So

$$\varepsilon_{zz}=-\frac{2c_{12}}{c_{11}}e_0,\qquad \delta=-\frac{c_{11}+2c_{12}}{c_{11}}\,e_0.$$

The diagonal law gives $V_{zz}=S_{11}(\varepsilon_{zz}-e_0)=S_{11}\delta$.

**Normal [111].** Here $n_in_j=1/3$ for every pair. All diagonal strains are $e_0+\delta/3$ and all shears are $\delta/3$. Each component of the surface force is proportional to one diagonal stress plus two shear stresses:

$$(c_{11}+2c_{12})\left(e_0+\frac{\delta}{3}\right)+2\cdot2c_{44}\frac{\delta}{3}=0.$$

Collecting $\delta$ gives

$$\delta=-\frac{3(c_{11}+2c_{12})}{c_{11}+2c_{12}+4c_{44}}\,e_0.$$

The diagonal strains are equal, so the diagonal of $V$ vanishes and $S_{11}$ drops out. Each off-diagonal element is $2S_{44}\delta/3$. Projection on $\mathbf n$ adds six of them with weight $1/3$:

$$V_{nn}=6\cdot\frac13\cdot\frac{2S_{44}\delta}{3}=\frac43S_{44}\delta.$$

In both cases the tensor is axial, $V_{ij}=\tfrac12V_{nn}(3n_in_j-\delta_{ij})$.

**Isotropic limit.** If $2c_{44}=c_{11}-c_{12}$, the denominator for [111] becomes $3c_{11}$ and the two values of $\delta$ agree. If also $4S_{44}=3S_{11}$, the two gradients agree. Any difference between the layers therefore comes from cubic anisotropy, elastic or electric.

**Numbers.** The inputs are rough measured sizes: $c_{11},c_{12},c_{44}=120,54,60$ GPa, $|S_{11}|=2\times10^{22}$ V/m² and $|S_{44}|=5\times10^{22}$ V/m². The last two are the least certain, and both are taken positive as a choice. With $e_0=10^{-3}$ and $c_{11}+2c_{12}=228$ GPa:

- [001]: $\delta=-(228/120)\times10^{-3}=-1.90\times10^{-3}$, so $V_{nn}=-3.80\times10^{19}$ V/m².
- [111]: $\delta=-(3\cdot228/468)\times10^{-3}=-1.46\times10^{-3}$, so $V_{nn}=-9.74\times10^{19}$ V/m².

The stretched layers become thinner: the normal strains are $-0.090$ % and $-0.046$ %.

## From gradient to resonance lines

The nuclear charge density $\rho$ has the orientation energy $\frac16\sum V_{ij}Q_{ij}$, with $Q_{ij}=\int\rho\,(3x_ix_j-r^2\delta_{ij})\,d^3r$. Within one level of spin $I$, the Wigner–Eckart theorem makes this traceless symmetric tensor proportional to the one built from the spin:

$$Q_{ij}=A\left[\tfrac32(I_iI_j+I_jI_i)-\delta_{ij}I(I+1)\right].$$

The quadrupole moment is defined by $eQ=\langle Q_{zz}\rangle$ in the state $m=I$, so $eQ=A[3I^2-I(I+1)]=A\,I(2I-1)$. The trace term drops out against the traceless $V$, and

$$H_Q=\frac{eQ}{2I(2I-1)}\sum_{ij}V_{ij}I_iI_j .$$

A case with known structure is one charge in a $p_{3/2}$ state. For $m=3/2$ its density varies as $\sin^2\theta$, for which $\langle\cos^2\theta\rangle=1/5$. Hence $Q/\langle r^2\rangle=3/5-1=-0.4$, as in the output. The directly computed electrostatic energy matrix agrees with $H_Q$.

Now take $I=3/2$, a positive magnetogyric ratio, Larmor frequency $\nu_L$, and the field along $\mathbf n$. For the axial tensor $\sum V_{ij}I_iI_j=\frac12V_{nn}(3I_n^2-I^2)$, and the prefactor of $H_Q$ is $eQ/6$. The levels are

$$E_m=-h\nu_Lm+\frac{eQV_{nn}}{4}\left(m^2-\frac54\right).$$

Since $(m-1)^2-m^2=-(2m-1)$, the lines lie at

$$\frac{E_{m-1}-E_m}{h}=\nu_L-\frac{eQV_{nn}}{4h}(2m-1).$$

For $m=3/2,\,1/2,\,-1/2$ the shifts are $-\Delta,\,0,\,+\Delta$, with

$$\Delta=\frac{eQV_{nn}}{2h}.$$

No approximation in the field strength was made, since both terms commute; the field must merely be strong enough to keep the levels in order of $m$.

With the rough value $Q=0.31$ barn, $eQ/h=7.50\times10^{-15}$ Hz per V/m². For [001],

$$\Delta=\tfrac12(7.50\times10^{-15})(-3.80\times10^{19})\ \text{Hz}=-142\ \text{kHz},$$

and for [111] the same product gives $-365$ kHz. The outer lines are $2|\Delta|=285$ and 730 kHz apart. The sign says which satellite lies higher; spacings alone do not reveal it.

The ratio of the spacings is

$$\frac{\Delta_{111}}{\Delta_{001}}=\frac{4S_{44}}{S_{11}}\,\frac{c_{11}}{c_{11}+2c_{12}+4c_{44}}=10\times\frac{120}{468}=2.56.$$

The ratio is the product of two factors. The elastic one, $\delta_{111}/\delta_{001}=3\cdot120/468=0.77$, is below one. The electric one, $4S_{44}/3S_{11}=3.3$, measures the departure from the isotropic relation and, for these inputs, outweighs it. It does so when $|S_{44}/S_{11}|$ exceeds about 1; a value of 2 instead of 2.5 would lower the ratio of the spacings to 2.05. Because the inputs carry one or two figures, these splittings illustrate the size of the effect and do not predict a measurement. Each is proportional to its own $S$ and can be rescaled.

## Turning the field

Let the field point along a unit vector $\mathbf b$ at angle $\theta$ to $\mathbf n$. For $\nu_L\gg|\Delta|$, first-order theory keeps the diagonal elements of $H_Q$ in the states of $I_b$. The two transverse components of the spin each have $\langle I_\perp^2\rangle=\frac12[I(I+1)-m^2]$, and the transverse gradients sum to $-V_{bb}$. So

$$\Big\langle\sum_{ij}V_{ij}I_iI_j\Big\rangle=\tfrac12V_{bb}\left[3m^2-I(I+1)\right].$$

This is the previous result with $V_{nn}$ replaced by

$$V_{bb}=\tfrac12V_{nn}(3\cos^2\theta-1).$$

At $\theta=0$ the aligned case returns. At $35^\circ$ the factor is 0.507, and diagonalization at $\nu_L=50$ MHz gives $-72.1$ and $-185$ kHz, as expected.

Between [001] and [111], $\cos\theta=1/\sqrt3$ and $\theta=54.7^\circ$, where the factor vanishes. This is why each layer loses its first-order splitting when the field lies along the other axis.

**Why the outer lines merge completely.** The output shows a remaining spacing of 0.0000 kHz, which first-order theory alone does not guarantee. Write $H=Z+H_Q$, with $Z=-h\nu_LI_b$ and $H_Q=hD(I_n^2-\frac54)$, where $D=\Delta/2$. The eigenvalues of $H_Q$ are $\pm hD$, each twice, so $H_Q^2=h^2D^2$ and $\mathrm{Tr}\,H_Q^3=0$. Also $\mathrm{Tr}\,Z^3=0$, and $\mathrm{Tr}(ZH_Q^2)=h^2D^2\,\mathrm{Tr}\,Z=0$. For the last term, evaluating the spin matrices gives

$$\mathrm{Tr}\left[I_b^2\left(I_n^2-\tfrac54\right)\right]=\tfrac{41}{4}\cos^2\theta+\tfrac{17}{4}\sin^2\theta-\tfrac{25}{4}=6\cos^2\theta-2,$$

which vanishes here. Thus $\mathrm{Tr}\,H=\mathrm{Tr}\,H^3=0$. For four eigenvalues this removes the odd powers from the characteristic polynomial, so the levels come in pairs $\pm E$. The lowest and highest gaps are then equal, and the outer lines coincide at any field strength in this model.

**Why they miss the central line.** Put $c=\cos\theta$, $s=\sin\theta$ and $I_n=cI_b+sI_1$, with $I_1$ a transverse component. In $H_Q/h$, the coupling between $m=\pm3/2$ and $\pm1/2$ has magnitude $\sqrt3\,cs|D|$. Levels differing by two units of $m$ are coupled by $\frac{\sqrt3}{2}s^2D$, while $\pm1/2$ are not coupled to each other. Let $A=3c^2s^2D^2$ and $B=\frac34s^4D^2$. The energy denominators are $\nu_L$ and $2\nu_L$, so the level shifts, in frequency units and in the order $m=3/2,\,1/2,\,-1/2,\,-3/2$, are

$$\frac{1}{\nu_L}\left(-A-\tfrac B2,\quad A-\tfrac B2,\quad -A+\tfrac B2,\quad A+\tfrac B2\right).$$

Successive differences shift the three lines by $2A/\nu_L$, $(B-2A)/\nu_L$ and $2A/\nu_L$. With $c^2=1/3$ and $s^2=2/3$, $A=\frac23D^2$ and $B=\frac13D^2$. The outer lines therefore lie above the centre by

$$\frac{4A-B}{\nu_L}=\frac{7D^2}{3\nu_L}=\frac{7\Delta^2}{12\nu_L}.$$

At 50 MHz this is 0.24 kHz for the [001] layer and 1.56 kHz for the [111] layer, in agreement with diagonalization. It falls as $1/\nu_L$. The model has sharp lines; in GaAs the nuclear dipolar coupling alone gives the $^{75}$As line a width of roughly 2.5 kHz with the field along [111] and 0.9 kHz along [001], so the 0.24 kHz offset would not be resolved.

**Alignment.** Differentiating the angular factor gives a change of spacing $-\frac32\Delta\sin2\theta\,d\theta$, which is $-\sqrt2\,\Delta\,d\theta$ at the magic angle. A tilt of one degree towards or away from $\mathbf n$ thus restores about 2.5 % of the aligned spacing, or 3.5 kHz for the [001] layer. That exceeds the second-order offset, so a small splitting in the crossed geometry may simply signal a tilt.

With the field along [001], the first-order spacing depends on $V_{zz}$ and therefore on $S_{11}$ alone, whatever the strain. Along [111], the diagonal elements of $V$ enter only through their zero sum, which leaves $S_{44}$ alone. For other field directions, a departure from pure biaxial strain can mix the two constants. An added shear in the [001] layer can bring in $S_{44}$ when the field leaves the cube axes: $\varepsilon_{xy}$, for example, changes the first-order spacing if the field has components along both $x$ and $y$. If neighbouring atoms are replaced so that the site is no longer cubic, a gradient exists before any strain is applied, the linear law must be supplemented by that gradient and its rotation, and the lower symmetry allows more than two constants in $S$.

## Table of computed values

```
independent constants, site group T: 3
independent constants, site group Th: 3
independent constants, site group O: 2
independent constants, site group Td: 2
independent constants, site group Oh: 2
constants for Td before tracelessness: 3
cluster, internal strain 0.0: S11 = 0.7612, S44 = -0.3806 (a/4=1, unit charge)
cluster, internal strain 0.6: S11 = 0.7612, S44 = 0.3892 (a/4=1, unit charge)
p3/2 quadrupole moment / mean-square radius: -0.4000
input c11, c12, c44: 120, 54, 60 GPa (rough)
input S11, S44: 2.0e+22, 5.0e+22 V/m^2 (rough size, sign chosen)
input Q: 0.31 barn (rough)
input in-plane strain: 0.10 %
input Larmor frequency: 50 MHz
eQ/h: 7.4958e-15 Hz per V/m^2
angle between [001] and [111]: 54.736 degrees
[001] normal strain: -0.09000 %
[001] normal minus in-plane strain: -0.19000 %
[001] cubic-axis strains xx, zz, xy: 0.10000, -0.09000, 0.00000 %
[001] gradient V_nn: -3.8000e+19 V/m^2
[001] satellite shifts (3/2-1/2, -1/2 - -3/2): 142.42, -142.42 kHz
[001] signed line spacing: -142.42 kHz
[001] outer satellite separation: 284.84 kHz
[001] signed spacing, field 35 degrees off n: -72.14 kHz
[001] crossed field, signed spacing left: 0.0000 kHz
[001] crossed field, satellites minus centre: 0.2366 kHz
[111] normal strain: -0.04615 %
[111] normal minus in-plane strain: -0.14615 %
[111] cubic-axis strains xx, zz, xy: 0.05128, 0.05128, -0.04872 %
[111] gradient V_nn: -9.7436e+19 V/m^2
[111] satellite shifts (3/2-1/2, -1/2 - -3/2): 365.18, -365.18 kHz
[111] signed line spacing: -365.18 kHz
[111] outer satellite separation: 730.36 kHz
[111] signed spacing, field 35 degrees off n: -184.96 kHz
[111] crossed field, signed spacing left: 0.0000 kHz
[111] crossed field, satellites minus centre: 1.5558 kHz
spacing ratio [111]/[001]: 2.5641
```
